# The Mott-Gurney law: trap-free injection from an ohmic contact: a numerical check

```python
"""
Result under test: trap-free, single-carrier, drift-only injection from an
ohmic contact gives the Mott-Gurney law
    J = (9/8) * eps * mu * V**2 / L**3
J current density, eps permittivity, mu mobility, V voltage, L thickness.
x runs from the injecting contact (0) to the exit contact (L).
E is the force per unit charge towards the exit; n is the carrier density.

Drift-only scaled variables: s = x/L, e = E*L/V, j = J*L**3/(eps*mu*V**2),
density unit eps*V/(q*L**2).  With diffusion, kT/q replaces V as the unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

q, kB = const.e, const.k


def drift_only(contact_density, free_fraction=1.0, background=0.0):
    """Find scaled current j for unit voltage by integrating Gauss's law.

    State: field, accumulated voltage, accumulated transit time.
    """
    def integrate(j):
        def rhs(s, y):
            field = y[0]
            return [j / (free_fraction * field) - background,
                    field, 1.0 / field]
        return solve_ivp(rhs, (0.0, 1.0), [j / contact_density, 0.0, 0.0],
                         method="DOP853", rtol=1e-9, atol=1e-12,
                         dense_output=True)

    j = brentq(lambda trial: integrate(trial).y[1, -1] - 1.0,
               1e-3, 5.0, xtol=1e-11)
    return j, integrate(j)


def diffusive_film(j, contact):
    """Drift-diffusion solution at scaled current j, equal contact densities.

    With density N = f' and current j = f*N - N', the field f = -2*u'/u
    turns the problem into u'' = (j*s + C)*u/2, solved by Airy functions
    of z = kappa*s + c.  The root with u > 0 throughout is the physical one.
    Returns the voltage and the field as a function of s.
    """
    kappa = (j / 2) ** (1 / 3)

    def weights(c):
        """Airy weights for u = 1 and the right density at the exit."""
        ai, aip, bi, bip = airy(kappa + c)
        slope = np.sqrt((contact + j + 2 * kappa ** 2 * c) / 2) / kappa
        return np.pi * (bip + slope * bi), -np.pi * (aip + slope * ai)

    def mismatch(c):
        """Zero when the density at the entry contact is right."""
        a, b = weights(c)
        ai, aip, bi, bip = airy(c)
        u, du = a * ai + b * bi, a * aip + b * bip
        room = np.maximum(contact + 2 * kappa ** 2 * c, 0.0)
        slope = np.sqrt(room / 2) / kappa
        return (du - slope * u) / (np.abs(u) + np.abs(du))

    lowest = max(-contact / (2 * kappa ** 2),
                 -(np.pi ** 2 / kappa ** 2 + kappa))
    scan = np.linspace(0.0, lowest, 600)
    positive = mismatch(scan) > 0
    first = int(np.argmax(positive))
    assert first > 0 and positive[first]
    c = brentq(mismatch, scan[first], scan[first - 1], xtol=1e-13)
    a, b = weights(c)

    def field(s):
        ai, aip, bi, bip = airy(kappa * s + c)
        return -2 * kappa * (a * aip + b * bip) / (a * ai + b * bi)

    ai, _, bi, _ = airy(c)
    return 2 * np.log(a * ai + b * bi), field


def drift_diffusion(contact, v):
    """Current and zero-field position at scaled voltage v, with tests."""
    law = 9 / 8 * v ** 2
    j = brentq(lambda trial: diffusive_film(trial, contact)[0] - v,
               10 * v + 0.5 * law, 100 * v + law, xtol=1e-9)
    field = diffusive_film(j, contact)[1]
    # put the field back into the original drift-diffusion equation
    h = 1e-3
    for s in (0.3, 0.5, 0.7):
        low, mid, high = field(s - h), field(s), field(s + h)
        density = (high - low) / (2 * h)
        gradient = (high - 2 * mid + low) / h ** 2
        assert abs((mid * density - gradient) / j - 1) < 1e-3
    h = 1e-5
    for s in (0.0, 1.0):
        density = (field(s + h) - field(s - h)) / (2 * h)
        assert abs(density / contact - 1) < 1e-4
    total = quad(field, 0, 1, points=[0.01, 0.05, 0.9, 0.99], limit=200)[0]
    assert abs(total - v) < 1e-5 * (1 + v)
    return j, brentq(field, 0.0, 1.0)


def equilibrium_resistance(contact):
    """Integral of 1/density over the film at zero voltage."""
    k = brentq(lambda a: 2 * a * a / np.cos(a / 2) ** 2 - contact,
               1e-6, np.pi - 1e-6)
    return quad(lambda s: np.cos(k * (s - 0.5)) ** 2 / (2 * k * k), 0, 1)[0]


def hopping_current(field_scale):
    """Scaled current when drift speed is mu*E0*sinh(E/E0), E0 scaled."""
    def speed(e):
        return field_scale * np.sinh(e / field_scale)

    def current(exit_field):
        return quad(speed, 0, exit_field)[0]

    def voltage(exit_field):
        return quad(lambda e: e * speed(e), 0, exit_field)[0] \
            / current(exit_field)
    return current(brentq(lambda e: voltage(e) - 1.0, 0.5, 3.0))


# ---- tests of the drift-only law, from the differential equation ----
j_num, profile = drift_only(1e5)
assert abs(j_num - 9 / 8) < 1e-6
for s in (0.1, 0.25, 0.5, 1.0):
    field, drop, _ = profile.sol(s)
    assert abs(field - 1.5 * np.sqrt(s)) < 1e-4
    assert abs(drop - s ** 1.5) < 1e-4
transit_num = profile.y[2, -1]
# a finite contact density shortens the transit by about its reciprocal
assert abs(transit_num - 4 / 3) < 1e-4
assert abs(profile.y[0, -1] / transit_num - j_num) < 1e-4

# a contact with fewer carriers must pass less current
contact_scan = [drift_only(c)[0] for c in (0.3, 1.0, 3.0, 10.0, 100.0)]
assert all(a < b for a, b in zip(contact_scan, contact_scan[1:]))
assert contact_scan[-1] < 9 / 8

# shallow traps with a constant free fraction scale the current
assert abs(drift_only(1e5, free_fraction=0.1)[0] - 0.1 * 9 / 8) < 1e-6

# ---- worked example, SI units inside ----
T = 300.0                    # K
L = 200e-9                   # m
V = 5.0                      # V
eps_r = 35.0                 # rough, amorphous TiO2
mu = 0.01e-4                 # m2/Vs, rough
breakdown = 1e8              # V/m, rough
eps = eps_r * const.epsilon_0
Vt = kB * T / q

J = 9 / 8 * eps * mu * V ** 2 / L ** 3


def field_at(x):
    return 1.5 * V / L * np.sqrt(x / L)


def density_at(x):
    return 0.75 * eps * V / (q * L ** 2) * np.sqrt(L / x)


# Gauss's law by finite difference, constant current, voltage by quadrature
for x in (0.1 * L, 0.5 * L, 0.9 * L):
    step = 1e-4 * L
    n_gauss = eps * (field_at(x + step) - field_at(x - step)) / (2 * step * q)
    assert abs(n_gauss / density_at(x) - 1) < 1e-5
    assert abs(q * n_gauss * mu * field_at(x) / J - 1) < 1e-5
assert abs(quad(field_at, 0, L)[0] / V - 1) < 1e-6

charge = eps * field_at(L)
transit = 4 / 3 * L ** 2 / (mu * V)
mean_density = charge / (q * L)
assert abs(quad(density_at, 0, L)[0] / (mean_density * L) - 1) < 1e-6
assert abs(charge / transit / J - 1) < 1e-12

# ---- size of the neglected effects ----
density_unit = eps * V / (q * L ** 2)
contact_densities = (1e25, 1e26)          # m^-3, assumed
test_volts = (1.0, 2.0, 5.0, 10.0)
diffusion = {}
for n_contact in contact_densities:
    scaled = n_contact * q * L ** 2 / (eps * Vt)
    low_v = 0.5
    low_j = drift_diffusion(scaled, low_v)[0]
    assert abs(low_j * equilibrium_resistance(scaled) / low_v - 1) < 5e-3
    result = {u: drift_diffusion(scaled, u / Vt) for u in test_volts}
    ratios = [result[u][0] / (9 / 8 * (u / Vt) ** 2) for u in test_volts]
    assert all(a > b for a, b in zip(ratios, ratios[1:]))
    assert abs(ratios[-1] - 1) < 0.25
    diffusion[n_contact] = (ratios, result[V][1] * L)

finite_contact = drift_only(contact_densities[0] / density_unit)[0] / (9 / 8)

n_background = 1e22                       # m^-3, assumed
background_ratio = drift_only(
    1e5, background=n_background / density_unit)[0] / (9 / 8)
assert background_ratio > 1

trap_density, trap_depth = 1e25, 0.2      # m^-3 and eV, assumed
band_states = 2 * (2 * np.pi * const.m_e * kB * T / const.h ** 2) ** 1.5
theta = 1 / (1 + trap_density / band_states * np.exp(trap_depth / Vt))

hop = 0.5e-9                              # m, assumed
hop_field = 2 * Vt / hop
assert abs(hopping_current(50.0) - 9 / 8) < 1e-3
hop_ratio = hopping_current(hop_field * L / V) / (9 / 8)

heat_conductivity = 1.0                   # W/mK, rough
heating = J * V * L / heat_conductivity

# ---- printed numbers ----
print("TESTS")
print(f"scaled current from integration: {j_num:.6f} (9/8 = {9/8:.6f})")
print(f"scaled transit time from integration: {transit_num:.5f}")
print("scaled contact density 0.3, 1, 3, 10, 100 gives scaled current:")
print("  " + ", ".join(f"{c:.4f}" for c in contact_scan))
print("INPUTS")
print(f"thickness: {L*1e9:.0f} nm")
print(f"voltage: {V:.1f} V")
print(f"temperature: {T:.0f} K")
print(f"relative permittivity (rough): {eps_r:.0f}")
print(f"permittivity: {eps*1e-2:.4e} F/cm")
print(f"mobility (rough): {mu*1e4:.3f} cm2/Vs")
print(f"thermal voltage kT/q: {Vt*1e3:.2f} mV")
print("RESULTS OF THE LAW")
print(f"current density: {J*1e-4:.1f} A/cm2 = {J:.3e} A/m2")
print(f"mean field: {V/L*1e-8:.3f} MV/cm")
print(f"field at exit: {field_at(L)*1e-8:.3f} MV/cm")
print(f"carrier density at mid-film: {density_at(L/2)*1e-6:.3e} cm^-3")
print(f"carrier density at exit: {density_at(L)*1e-6:.3e} cm^-3")
print(f"mean carrier density: {mean_density*1e-6:.3e} cm^-3")
print(f"injected charge: {charge*1e2:.4f} uC/cm2")
print(f"transit time: {transit*1e9:.2f} ns")
print("NEGLECTED EFFECTS")
for n_contact, (ratios, zero) in diffusion.items():
    print(f"with diffusion, contact density {n_contact*1e-6:.0e} cm^-3:")
    for u, r in zip(test_volts, ratios):
        print(f"  J/J_law at {u:.0f} V: {r:.3f}")
    print(f"  zero-field plane at {V:.0f} V: {zero*1e9:.2f} nm")
print(f"drift only, contact {contact_densities[0]*1e-6:.0e} cm^-3, "
      f"J/J_law: {finite_contact:.4f}")
print(f"assumed background density: {n_background*1e-6:.0e} cm^-3")
print(f"  J/J_law with background: {background_ratio:.3f}")
print(f"assumed traps: {trap_density*1e-6:.0e} cm^-3, {trap_depth:.1f} eV deep")
print(f"  band states (free-electron mass): {band_states*1e-6:.2e} cm^-3")
print(f"  free fraction theta: {theta:.2e}")
print(f"  drift-only current density with traps, constant theta: {theta*J*1e-4:.3f} A/cm2")
print(f"  mean trap filling: {mean_density/trap_density:.3f}")
print(f"assumed hopping distance: {hop*1e9:.1f} nm")
print(f"  hopping field scale E0: {hop_field*1e-8:.2f} MV/cm")
print(f"  J/J_law with hopping speed: {hop_ratio:.4f}")
print(f"breakdown field (rough): {breakdown*1e-8:.1f} MV/cm")
print(f"  drift-only exit field / breakdown field: {field_at(L)/breakdown:.3f}")
print(f"mean density / band states: {mean_density/band_states:.4f}")
print(f"heat conductivity (rough): {heat_conductivity:.1f} W/mK")
print(f"  heating across film, upper bound for J_law: {heating:.2f} K")
print("verified")
```

It prints:

```
TESTS
scaled current from integration: 1.125000 (9/8 = 1.125000)
scaled transit time from integration: 1.33332
scaled contact density 0.3, 1, 3, 10, 100 gives scaled current:
  0.2592, 0.6334, 0.9822, 1.1074, 1.1248
INPUTS
thickness: 200 nm
voltage: 5.0 V
temperature: 300 K
relative permittivity (rough): 35
permittivity: 3.0990e-12 F/cm
mobility (rough): 0.010 cm2/Vs
thermal voltage kT/q: 25.85 mV
RESULTS OF THE LAW
current density: 108.9 A/cm2 = 1.089e+06 A/m2
mean field: 0.250 MV/cm
field at exit: 0.375 MV/cm
carrier density at mid-film: 2.564e+17 cm^-3
carrier density at exit: 1.813e+17 cm^-3
mean carrier density: 3.627e+17 cm^-3
injected charge: 1.1621 uC/cm2
transit time: 10.67 ns
NEGLECTED EFFECTS
with diffusion, contact density 1e+19 cm^-3:
  J/J_law at 1 V: 1.823
  J/J_law at 2 V: 1.443
  J/J_law at 5 V: 1.191
  J/J_law at 10 V: 1.091
  zero-field plane at 5 V: 5.63 nm
with diffusion, contact density 1e+20 cm^-3:
  J/J_law at 1 V: 1.939
  J/J_law at 2 V: 1.531
  J/J_law at 5 V: 1.255
  J/J_law at 10 V: 1.146
  zero-field plane at 5 V: 7.85 nm
drift only, contact 1e+19 cm^-3, J/J_law: 0.9990
assumed background density: 1e+16 cm^-3
  J/J_law with background: 1.028
assumed traps: 1e+19 cm^-3, 0.2 eV deep
  band states (free-electron mass): 2.51e+19 cm^-3
  free fraction theta: 1.09e-03
  drift-only current density with traps, constant theta: 0.119 A/cm2
  mean trap filling: 0.036
assumed hopping distance: 0.5 nm
  hopping field scale E0: 1.03 MV/cm
  J/J_law with hopping speed: 1.0066
breakdown field (rough): 1.0 MV/cm
  drift-only exit field / breakdown field: 0.375
mean density / band states: 0.0145
heat conductivity (rough): 1.0 W/mK
  heating across film, upper bound for J_law: 1.09 K
verified
```
